**Force correlations and the transport scattering rate**

The program tests the second-order memory function $M(z)=[\phi(0)-\phi(z)]/(Nz)$ and its low-frequency limit $\rho=\langle1/\tau_{tr}\rangle/n$ in atomic units. Here $\phi$ is the force-force response, $N$ the electron number, $n$ the density and $\tau_{tr}$ the lifetime weighted by $1-\cos\theta$. On a disordered ring it asserts the force identity, the Kubo conductivity against time propagation (both 0.42975 a.u.), and the approach of the full $M$ to second order. In three dimensions it asserts that a momentum-transfer integral equals the averaged transport rate and differs from the unweighted one. It also asserts that the Boltzmann conductivity gives $\langle1/\tau_{tr}\rangle$ at high frequency and $1/\langle\tau_{tr}\rangle$ at low frequency. A discretized collision operator and phase shifts for weak charges confirm the transport rate. For the gold-like model the output gives 2.307 µΩ cm with the angular weight and 3.555 µΩ cm without it. The remaining lines size neglected effects, several of which are comparable with the result.

## Check in Python

```python
"""Memory-function resistivity of electrons scattered by static impurities.

Result under test (Hartree atomic units, electron mass = 1):
  sigma(z) = i n / (z + M(z)),  M(z) = [phi(0) - phi(z)] / (N z) to second order,
  phi = force-force response, and for z -> 0 in three dimensions
  resistivity = <1/tau_tr> / n, where 1/tau_tr carries the factor 1 - cos(theta).
Symbols: n electron density, N electron number, P total momentum, F total force,
chi momentum-momentum response, kappa inverse screening length, Z impurity charge,
tau_tr transport lifetime, tau_q lifetime without the angular factor.
< > is the average over energy with weight k^3 (-df/de) / (3 pi^2 n).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit, spherical_jn, spherical_yn

rng = np.random.default_rng(7)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- Disordered ring: exact identities and the second-order expansion
ring_length, ring_mu, ring_temp = 20.0, 0.5, 0.1
ring_k = 2 * np.pi * np.arange(-12, 13) / ring_length
sites = rng.uniform(0, ring_length, 5)
transfer = ring_k[:, None] - ring_k[None, :]
structure = np.exp(-1j * transfer[:, :, None] * sites).sum(axis=2)
width = 0.5
unit_potential = (np.sqrt(2 * np.pi) * width / ring_length
                  * np.exp(-(transfer * width) ** 2 / 2) * structure)
np.fill_diagonal(unit_potential, 0.0)   # uniform part only shifts the energy zero
momentum = np.diag(ring_k).astype(complex)
unit_force = -1j * transfer * unit_potential   # Fourier components of -dU/dx


def response(energies, states, operator, z):
    """Response function <<A;A>>_z of independent fermions."""
    occ = expit((ring_mu - energies) / ring_temp)
    matrix = states.conj().T @ operator @ states
    de = energies[:, None] - energies[None, :]
    df = occ[:, None] - occ[None, :]
    if z == 0:
        close = np.abs(de) < 1e-7
        slope = -(occ * (1 - occ) / ring_temp)[:, None] * np.ones_like(de)
        ratio = np.where(close, slope, df / np.where(close, 1.0, de))
    else:
        ratio = df / (z + de)
    return np.sum(np.abs(matrix) ** 2 * ratio)


def ring_solution(strength):
    hamiltonian = np.diag(ring_k ** 2 / 2) + strength * unit_potential
    energies, states = np.linalg.eigh(hamiltonian)
    number = expit((ring_mu - energies) / ring_temp).sum()
    return energies, states, number


z_test = 0.3 + 0.2j
energies, states, number = ring_solution(1.0)
chi = response(energies, states, momentum, z_test)
phi_difference = (response(energies, states, unit_force, z_test)
                  - response(energies, states, unit_force, 0))
identity_error = abs(z_test ** 2 * chi - phi_difference) / abs(phi_difference)
assert identity_error < 1e-8

# Kubo formula against propagation in a vector potential A exp(eta t)
eta, amplitude, dt, steps = 0.5, 1e-4, 0.01, 3000
density = (states * expit((ring_mu - energies) / ring_temp)) @ states.conj().T
half_step = (states * np.exp(-0.5j * energies * dt)) @ states.conj().T
for step in range(steps):
    time = (step + 0.5 - steps) * dt
    kick = np.exp(-1j * dt * amplitude * np.exp(eta * time) * ring_k)
    evolve = (half_step * kick) @ half_step
    density = evolve @ density @ evolve.conj().T
mean_momentum = np.real(np.sum(np.diag(density) * ring_k))
current_density = -(mean_momentum + number * amplitude) / ring_length
sigma_propagated = current_density / (-eta * amplitude)
chi_eta = response(energies, states, momentum, 1j * eta)
sigma_kubo = np.real(1j / (1j * eta * ring_length) * (number + chi_eta))
assert abs(sigma_propagated / sigma_kubo - 1) < 2e-3
assert abs(sigma_kubo * eta * ring_length / number - 1) > 0.01  # disorder matters

free_energies, identity = ring_k ** 2 / 2, np.eye(len(ring_k))
free_number = expit((ring_mu - free_energies) / ring_temp).sum()
memory_second = (response(free_energies, identity, unit_force, 0)
                 - response(free_energies, identity, unit_force, z_test)
                 ) / (free_number * z_test)
expansion_errors = []
for strength in (0.04, 0.004):
    energies, states, number = ring_solution(strength)
    chi = response(energies, states, momentum, z_test)
    memory_exact = -z_test * chi / (number + chi)
    expansion_errors.append(abs(memory_exact / strength ** 2 / memory_second - 1))
assert expansion_errors[1] < 0.02
assert expansion_errors[1] < 0.2 * expansion_errors[0]

# Random sites: mean square structure factor equals the number of impurities
samples = rng.uniform(0, 1, (20000, 5))
structure_mean = np.mean(np.abs(np.exp(-2j * np.pi * 3 * samples).sum(axis=1)) ** 2)
assert abs(structure_mean - 5) < 0.2   # more than five standard errors

print("RING TESTS")
show("Force identity, relative error", identity_error, digits=2)
show("Conductivity by propagation", sigma_propagated, "a.u.")
show("Conductivity by Kubo formula", sigma_kubo, "a.u.")
show("Second-order M error, strength 0.04", expansion_errors[0], digits=3)
show("Second-order M error, strength 0.004", expansion_errors[1], digits=3)
show("Mean square structure factor, 5 sites", structure_mean, digits=4)


# ---------- Three dimensions: screened Coulomb impurities
def transport_rate(k, kappa, impurity_density, charge=1.0):
    y = 4 * k ** 2 / kappa ** 2
    return (2 * np.pi * impurity_density * charge ** 2 / k ** 3
            * (np.log1p(y) - y / (1 + y)))


def total_rate(k, kappa, impurity_density):
    y = 4 * k ** 2 / kappa ** 2
    return 4 * np.pi * impurity_density / (k * kappa ** 2) * y / (1 + y)


def angular_rate(k, potential, impurity_density, weighted=True):
    """Golden-rule rate from its definition, by quadrature over cos(theta)."""
    def integrand(c):
        q = k * np.sqrt(2 * (1 - c))
        return potential(q) ** 2 * ((1 - c) if weighted else 1.0)
    return impurity_density * k / (2 * np.pi) * quad(integrand, -1, 1, limit=200)[0]


def thermal_grid(mu, temp, electron_density):
    energy = np.linspace(max(1e-4, mu - 40 * temp), mu + 40 * temp, 100001)
    occ = expit((mu - energy) / temp)
    k = np.sqrt(2 * energy)
    weight = k ** 3 * occ * (1 - occ) / temp / (3 * np.pi ** 2 * electron_density)
    weight *= energy[1] - energy[0]
    weight[[0, -1]] *= 0.5
    return k, weight


mu, temp, kappa, n_imp = 0.2, 0.04, 0.9, 1e-4
n_warm = quad(lambda k: k ** 2 / np.pi ** 2 * expit((mu - k ** 2 / 2) / temp), 0, 5,
              epsabs=1e-12)[0]
k_grid, weight = thermal_grid(mu, temp, n_warm)
assert abs(weight.sum() - 1) < 1e-4
rates = transport_rate(k_grid, kappa, n_imp)
mean_rate = np.sum(weight * rates)
inverse_mean_time = 1 / np.sum(weight / rates)
mean_total_rate = np.sum(weight * total_rate(k_grid, kappa, n_imp))

omega = temp / 400


def force_spectrum(q):
    """Momentum-transfer integrand of Im M at finite frequency."""
    edge = (omega - q ** 2 / 2) ** 2 / (2 * q ** 2)
    pairs = temp / (4 * np.pi ** 2 * q) * (
        np.logaddexp(0, (mu - edge) / temp)
        - np.logaddexp(0, (mu - omega - edge) / temp))
    potential = 4 * np.pi / (q ** 2 + kappa ** 2)
    return q ** 2 / (2 * np.pi ** 2) * q ** 2 / 3 * potential ** 2 * pairs


pieces = [1e-6, 1e-3, 1e-2, 0.1, 0.5, 1, 2, 3, 6]
memory_imag = 2 * np.pi * n_imp / (n_warm * omega) * sum(
    quad(force_spectrum, a, b, epsabs=1e-14, epsrel=1e-9, limit=200)[0]
    for a, b in zip(pieces[:-1], pieces[1:]))
assert abs(memory_imag / mean_rate - 1) < 1e-3
assert abs(memory_imag / mean_total_rate - 1) > 0.1   # unweighted rate is refuted


def boltzmann_memory(frequency):
    average = np.sum(weight / (frequency + 1j * rates))
    return (1 / average - frequency).imag


memory_high = boltzmann_memory(100 * mean_rate)
memory_low = boltzmann_memory(1e-4 * mean_rate)
assert abs(memory_high / mean_rate - 1) < 1e-3
assert abs(memory_low / inverse_mean_time - 1) < 1e-3
assert mean_rate > inverse_mean_time * 1.001

print("WARM ELECTRON GAS TEST")
show("Chemical potential", mu, "hartree")
show("Temperature", temp, "hartree")
show("Im M from momentum-transfer integral", memory_imag, "a.u.", 6)
show("Average of 1/tau_tr", mean_rate, "a.u.", 6)
show("Average of 1/tau_q (no angular factor)", mean_total_rate, "a.u.", 6)
show("Boltzmann Im M, high frequency", memory_high, "a.u.", 6)
show("Boltzmann Im M, low frequency", memory_low, "a.u.", 6)
show("Inverse of average tau_tr", inverse_mean_time, "a.u.", 6)

# ---------- Gold-like interconnect metal
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
time_fs = const.physical_constants["atomic unit of time"][0] * 1e15
rho_unit = const.hbar * bohr_nm * 1e-9 / const.e ** 2 * 1e8   # microohm cm
kelvin = const.physical_constants["kelvin-hartree relationship"][0]

lattice_nm, fraction, use_kelvin = 0.41, 0.01, 300.0
lattice = lattice_nm / bohr_nm
n_e = 4 / lattice ** 3
n_imp = fraction * n_e
k_f = (3 * np.pi ** 2 * n_e) ** (1 / 3)
e_f = k_f ** 2 / 2
kappa = np.sqrt(4 * k_f / np.pi)
rate_tr = transport_rate(k_f, kappa, n_imp)
rate_q = total_rate(k_f, kappa, n_imp)
rho = rate_tr / n_e * rho_unit
mean_path = k_f / rate_tr


def thomas_fermi(q):
    return 4 * np.pi / (q ** 2 + kappa ** 2)


assert abs(angular_rate(k_f, thomas_fermi, n_imp) / rate_tr - 1) < 1e-7
assert abs(angular_rate(k_f, thomas_fermi, n_imp, False) / rate_q - 1) < 1e-7

# Boltzmann equation on the Fermi sphere: solve collision operator * g = cos(theta)
nodes, node_weights = np.polynomial.legendre.leggauss(40)
azimuth = 2 * np.pi * np.arange(64) / 64
sines = np.sqrt(1 - nodes ** 2)
cos_between = (nodes[:, None, None] * nodes[None, :, None]
               + sines[:, None, None] * sines[None, :, None] * np.cos(azimuth))
q_between = k_f * np.sqrt(np.maximum(0, 2 * (1 - cos_between)))
kernel = n_imp * k_f / (2 * np.pi) * np.mean(thomas_fermi(q_between) ** 2, axis=2)
gain = kernel * node_weights
collision = np.diag(gain.sum(axis=1)) - gain
shift = np.linalg.lstsq(collision, nodes, rcond=1e-10)[0]
tau_boltzmann = 1.5 * np.sum(node_weights * nodes * shift)
assert abs(tau_boltzmann * rate_tr - 1) < 1e-5


# Exact scattering by the same screened charge, from radial wave functions
def phase_shifts(charge, l_max=10):
    shifts, r_start, r_end = [], 1e-3, 25.0
    for l in range(l_max + 1):
        def radial(r, w):
            factor = (l * (l + 1) / r ** 2 - 2 * charge * np.exp(-kappa * r) / r
                      - k_f ** 2)
            return [w[1], factor * w[0]]
        start = [1.0, (l + 1) / r_start - charge / (l + 1)]
        wave, slope = solve_ivp(radial, (r_start, r_end), start, method="DOP853",
                                rtol=1e-10, atol=1e-12).y[:, -1]
        x = k_f * r_end
        j, y = x * spherical_jn(l, x), x * spherical_yn(l, x)
        dj = spherical_jn(l, x) + x * spherical_jn(l, x, derivative=True)
        dy = spherical_yn(l, x) + x * spherical_yn(l, x, derivative=True)
        shifts.append(np.arctan((k_f * dj * wave - j * slope)
                                / (k_f * dy * wave - y * slope)))
    return np.array(shifts)


def phase_shift_rate(shifts):
    l = np.arange(len(shifts) - 1)
    cross_section = (4 * np.pi / k_f ** 2
                     * np.sum((l + 1) * np.sin(shifts[:-1] - shifts[1:]) ** 2))
    return n_imp * k_f * cross_section


weak = 0.01   # averaging both signs removes the third-order term
weak_exact = (phase_shift_rate(phase_shifts(weak))
              + phase_shift_rate(phase_shifts(-weak))) / 2
weak_ratio = weak_exact / transport_rate(k_f, kappa, n_imp, weak)
assert abs(weak_ratio - 1) < 2e-3
full_shifts = phase_shifts(1.0)
rho_exact_scattering = phase_shift_rate(full_shifts) / n_e * rho_unit
full_shifts[0] %= np.pi   # attractive s-wave phase lies between 0 and pi here
friedel = 2 / np.pi * np.sum((2 * np.arange(len(full_shifts)) + 1) * full_shifts)


def lindhard(q):
    x = min(max(q / (2 * k_f), 1e-6), 1 - 1e-12)
    if x < 1e-3:
        shape = 1 - x ** 2 / 3
    else:
        shape = 0.5 + (1 - x ** 2) / (4 * x) * np.log((1 + x) / (1 - x))
    return 4 * np.pi / (q ** 2 + kappa ** 2 * shape)


rho_lindhard = angular_rate(k_f, lindhard, n_imp) / n_e * rho_unit

# Thermal difference between <1/tau> and 1/<tau>
temp = use_kelvin * kelvin
k_grid, weight = thermal_grid(e_f, temp, n_e)
weight /= weight.sum()
rates = transport_rate(k_grid, kappa, n_imp)
excess = np.sum(weight * rates) * np.sum(weight / rates) - 1
h = 1e-4
log_slope = -(np.log(transport_rate(k_f * (1 + h), kappa, n_imp))
              - np.log(transport_rate(k_f * (1 - h), kappa, n_imp))) / (4 * h)
excess_formula = np.pi ** 2 / 3 * (temp / e_f * log_slope) ** 2
assert abs(excess / excess_formula - 1) < 0.02

rho_phonon_rough, line_nm, current = 2.0, 20.0, 1e10   # microohm cm, nm, A/m^2
rho_surface = k_f / (n_e * line_nm / bohr_nm) * rho_unit
zone_face = np.sqrt(3) * np.pi / lattice
density_si = n_e / (bohr_nm * 1e-9) ** 3
fermi_speed = k_f * bohr_nm * 1e-9 / (time_fs * 1e-15)
drift = current / (density_si * const.e)

print("GOLD-LIKE METAL, ROUGH INPUTS")
show("Lattice constant (rough)", lattice_nm, "nm")
show("Impurity content, extra charge 1", 100 * fraction, "at.%")
show("Temperature of use", use_kelvin, "K")
show("Electron density", density_si * 1e-6, "cm^-3", 4)
show("Fermi wave number", k_f / bohr_nm, "nm^-1", 4)
show("Fermi energy", e_f * hartree_ev, "eV", 4)
show("Fermi speed", fermi_speed, "m/s", 4)
show("Screening length", bohr_nm / kappa, "nm", 4)
show("y = 4 kF^2 / kappa^2", 4 * k_f ** 2 / kappa ** 2, "", 4)
show("Transport lifetime tau_tr", time_fs / rate_tr, "fs", 4)
show("Lifetime tau_q", time_fs / rate_q, "fs", 4)
show("tau_tr from solved Boltzmann equation", tau_boltzmann * time_fs, "fs", 4)
show("Impurity mean free path", mean_path * bohr_nm, "nm", 4)
show("Memory-function resistivity", rho, "microohm cm", 4)
show("Same in atomic units", rate_tr / n_e, "a.u.", 4)
show("Resistivity without 1-cos(theta)", rate_q / n_e * rho_unit, "microohm cm", 4)
show("Slope d ln(tau_tr) / d ln(energy)", log_slope, "", 4)
show("Thermal excess of memory value", excess, "", 3)
show("Thermal excess, low-T formula", excess_formula, "", 3)
print("NEGLECTED EFFECTS")
show("Exact/Born rate ratio, charge 0.01", weak_ratio, "", 6)
show("Resistivity, exact scattering, charge 1", rho_exact_scattering, "microohm cm", 4)
show("Friedel sum of that potential (needs 1)", friedel, "", 4)
show("Resistivity, Born with Lindhard screening", rho_lindhard, "microohm cm", 4)
show("Phonon resistivity at 300 K (rough input)", rho_phonon_rough, "microohm cm", 2)
show("Line width", line_nm, "nm")
show("Surface resistivity scale vF/width", rho_surface, "microohm cm", 3)
show("Fermi radius / distance to zone face", k_f / zone_face, "", 4)
show("Zone-face energy above Fermi energy",
     (zone_face ** 2 / 2 - e_f) * hartree_ev, "eV", 3)
show("Interference parameter 1/(kF l)", 1 / (k_f * mean_path), "", 3)
show("Drift/Fermi speed at 1 MA/cm^2", drift / fermi_speed, "", 3)
print("done: every assertion held")
```

Output:

```
RING TESTS
Force identity, relative error: 5.9e-16
Conductivity by propagation: 0.42975 a.u.
Conductivity by Kubo formula: 0.42975 a.u.
Second-order M error, strength 0.04: 0.013
Second-order M error, strength 0.004: 0.00124
Mean square structure factor, 5 sites: 5.042
WARM ELECTRON GAS TEST
Chemical potential: 0.2 hartree
Temperature: 0.04 hartree
Im M from momentum-transfer integral: 0.000990928 a.u.
Average of 1/tau_tr: 0.000990928 a.u.
Average of 1/tau_q (no angular factor): 0.00157945 a.u.
Boltzmann Im M, high frequency: 0.000990926 a.u.
Boltzmann Im M, low frequency: 0.000969307 a.u.
Inverse of average tau_tr: 0.000969307 a.u.
GOLD-LIKE METAL, ROUGH INPUTS
Lattice constant (rough): 0.41 nm
Impurity content, extra charge 1: 1 at.%
Temperature of use: 300 K
Electron density: 5.804e+22 cm^-3
Fermi wave number: 11.98 nm^-1
Fermi energy: 5.466 eV
Fermi speed: 1.387e+06 m/s
Screening length: 0.05891 nm
y = 4 kF^2 / kappa^2: 1.991
Transport lifetime tau_tr: 26.51 fs
Lifetime tau_q: 17.2 fs
tau_tr from solved Boltzmann equation: 26.51 fs
Impurity mean free path: 36.76 nm
Memory-function resistivity: 2.307 microohm cm
Same in atomic units: 0.1061 a.u.
Resistivity without 1-cos(theta): 3.555 microohm cm
Slope d ln(tau_tr) / d ln(energy): 0.4694
Thermal excess of memory value: 1.62e-05
Thermal excess, low-T formula: 1.62e-05
NEGLECTED EFFECTS
Exact/Born rate ratio, charge 0.01: 1.00009
Resistivity, exact scattering, charge 1: 4.104 microohm cm
Friedel sum of that potential (needs 1): 1.441
Resistivity, Born with Lindhard screening: 2.847 microohm cm
Phonon resistivity at 300 K (rough input): 2 microohm cm
Line width: 20 nm
Surface resistivity scale vF/width: 4.24 microohm cm
Fermi radius / distance to zone face: 0.9025
Zone-face energy above Fermi energy: 1.24 eV
Interference parameter 1/(kF l): 0.00227
Drift/Fermi speed at 1 MA/cm^2: 7.76e-07
done: every assertion held
```
